# Penetration Capacitance of a Grounded Two-Dimensional Layer Between Two Gates

## The situation

A sheet of graphene lies between two metal gates, insulated from both and connected to ground by a contact at its edge. A small alternating voltage is applied to the top gate, and the charge that flows onto the bottom gate is measured. If the sheet were a thick grounded metal plate, no charge would flow: the plate would screen the bottom gate completely. With a sheet one atom thick, a small signal comes through. How large is it, and what does it say about the electrons in the sheet?

The answer rests on what grounding fixes. A contact in equilibrium fixes the energy needed to add an electron, which is the sum of an electrostatic and a chemical part. When the density in the sheet changes, its chemical potential changes, so its electrostatic potential must change too. The bottom gate responds to that change.

## Model and conventions

All charges and capacitances are per unit area. The gates are ideal metals, wide compared with their distance from the layer. The dielectrics are linear and do not leak. The layer is for now a uniform sheet of zero thickness, in equilibrium with its ground contact at temperature $T$.

Let $C_t$ and $C_b$ be the geometric capacitances from the top and bottom gates to the layer: permittivity divided by thickness for a single dielectric. Let $\phi$ be the electrostatic potential of the layer, $n$ its net electron density (electrons minus holes), and $e>0$ the elementary charge. The layer's charge is $-en$. Its chemical potential $\mu(n)$ is measured from a reference point of its own bands, in graphene the point where the two bands touch.

Work-function differences add constants to the gate voltages. We absorb them in $V_t$ and $V_b$, so that $V_t=V_b=0$ means a neutral layer. The quantum capacitance is

$$C_q=e^2\frac{dn}{d\mu}\quad\text{at fixed }T ,$$

and the penetration capacitance is

$$C_P=-\left(\frac{\partial Q_b}{\partial V_t}\right)_{V_b}.$$

The minus sign makes $C_P$ positive in the ordinary case, where a positive step on the top gate draws negative charge onto the bottom gate.

## Derivation

Each gate carries the charge of its own capacitor:

$$Q_t=C_t(V_t-\phi),\qquad Q_b=C_b(V_b-\phi). \tag{1}$$

No field leaves the stack, so the total charge vanishes:

$$Q_t+Q_b-en=0. \tag{2}$$

An electron in the layer has electrostatic energy $-e\phi$. Grounding sets its electrochemical potential to zero:

$$\mu(n)-e\phi=0. \tag{3}$$

For a small change, (3) gives $d\mu=e\,d\phi$, and therefore

$$e\,dn=e\frac{dn}{d\mu}\,d\mu=e^2\frac{dn}{d\mu}\,d\phi=C_q\,d\phi. \tag{4}$$

Now differentiate (2), using (1) and (4):

$$C_t(dV_t-d\phi)+C_b(dV_b-d\phi)=C_q\,d\phi .$$

Collecting the terms in $d\phi$,

$$d\phi=\frac{C_t\,dV_t+C_b\,dV_b}{C_t+C_b+C_q}. \tag{5}$$

With $V_b$ fixed, (1) gives $dQ_b=-C_b\,d\phi$. Inserting (5) with $dV_b=0$ yields

$$\boxed{C_P=\frac{C_tC_b}{C_t+C_b+C_q}} \tag{6}$$

The expression is symmetric in the two gates, so driving the bottom gate and measuring the top one gives the same value.

Equation (5) also describes three capacitors meeting at one node of potential $\phi$: $C_t$ leads to the top gate, $C_b$ to the bottom gate and $C_q$ to ground. The capacitor $C_q$ stores no field energy between plates; it represents the cost of filling electron states.

## What the top gate sees

The top gate's own capacitance follows from $dQ_t=C_t(dV_t-d\phi)$ at fixed $V_b$:

$$C_{\rm top}=C_t\left(1-\frac{C_t}{C_t+C_b+C_q}\right)=\frac{C_t(C_b+C_q)}{C_t+C_b+C_q}. \tag{7}$$

Dividing (6) by (7), the fraction of the top gate's added charge that is balanced on the bottom gate is $C_b/(C_b+C_q)$. The layer balances the rest.

Both quantities contain $C_q$, but with different sensitivity. Write $C_g=C_t+C_b$. Differentiating the logarithms of (6) and (7),

$$\frac{d\ln C_P}{d\ln C_q}=-\frac{C_q}{C_g+C_q},\qquad
\frac{d\ln C_{\rm top}}{d\ln C_q}=\frac{C_tC_q}{(C_b+C_q)(C_g+C_q)} .$$

When $C_q\gg C_g$, the first tends to $-1$ and the second to $C_t/C_q$, which is small. In that regime $C_P\approx C_tC_b/C_q$ is nearly proportional to $d\mu/dn$, while $C_{\rm top}$ is nearly the geometric value. Solving (6) for the quantum capacitance gives

$$C_q=\frac{C_tC_b}{C_P}-C_t-C_b. \tag{8}$$

## Limits

**Perfect screening.** For $C_q\to\infty$ the chemical potential does not move when charge is added. Then $\phi$ is fixed and $C_P\to0$.

**No available states.** For $C_q\to0$, as with the Fermi level deep in a gap at low temperature, the layer cannot charge, and

$$C_P\to\frac{C_tC_b}{C_t+C_b},$$

the two dielectrics in series.

**Floating layer.** If the ground contact is cut, $n$ is fixed. Then $dn=0$ replaces (4), and the series value follows whatever the density of states. A measurement therefore probes $C_q$ only if charge can enter and leave the layer during one period of the signal.

**Negative compressibility.** Interactions can make $\mu$ fall as $n$ rises, so that $C_q<0$. To see whether such a layer is stable, consider its energy at fixed gate voltages. Apart from terms constant or linear in $n$, it is

$$\Omega(n)=\int_0^n\mu(n')\,dn'+\frac{e^2n^2}{2C_g},\qquad
\frac{d^2\Omega}{dn^2}=e^2\left(\frac1{C_q}+\frac1{C_g}\right).$$

The second term in $\Omega$ is the field energy of the layer's charge between grounded gates. For negative $C_q$ the curvature is positive if $|C_q|>C_g$. The denominator of (6) is then negative, and so is $C_P$. Thus a negative $C_q$ that is stable against a uniform change of density shows up as a reversed sign of the penetration signal: the layer overscreens.

## Dependence on the two gate voltages

Putting (1) and (3) into (2) without differentiating gives

$$\frac{C_t+C_b}{e}\,\mu(n)+en=C_tV_t+C_bV_b. \tag{9}$$

Where the curvature above is positive for all $n$, the left side rises steadily with $n$ and fixes one density. In this model $n$, $C_q$ and $C_P$ then depend on the gate voltages only through the combination $C_tV_t+C_bV_b$. Changing the voltages while holding this sum fixed changes the electric field across the layer but not $C_P$. A material whose bands respond to that field would break this rule.

## Quantum capacitance of graphene

Near the band-touching point the energies are $\pm\hbar vk$. With two spins and two valleys, the states up to wavevector $k$ number $4\pi k^2/(2\pi)^2=k^2/\pi$ per area. Setting $k=E/\hbar v$ and differentiating gives the density of states $2E/[\pi(\hbar v)^2]$ at energy $E$ above the touching point, and the same at $E$ below it. With $f(x)=1/(e^{x/k_BT}+1)$, the net density is

$$n=\frac{2}{\pi(\hbar v)^2}\int_0^\infty E\,[f(E-\mu)-f(E+\mu)]\,dE ,$$

where the second term counts the holes. Differentiate with respect to $\mu$:

$$\frac{dn}{d\mu}=\frac{2}{\pi(\hbar v)^2}\int_0^\infty E\,[-f'(E-\mu)-f'(E+\mu)]\,dE .$$

Integrate by parts. The boundary terms vanish, at the lower end because of the factor $E$ and at the upper end because $f$ decays exponentially. What remains is

$$\int_0^\infty[f(E-\mu)+f(E+\mu)]\,dE
=k_BT\ln\left[(1+e^{\mu/k_BT})(1+e^{-\mu/k_BT})\right].$$

Multiplying out the brackets gives

$$C_q=\frac{2e^2k_BT}{\pi(\hbar v)^2}\ln\left[2+2\cosh\frac{\mu}{k_BT}\right]. \tag{10}$$

At neutrality the logarithm is $\ln4$, so thermal carriers keep $C_q$ finite. For $|\mu|\gg k_BT$ it tends to $|\mu|/k_BT$, and $C_q$ grows linearly with $|\mu|$.

## Worked example

Take graphene at 300 K with hexagonal boron nitride (hBN), 20 nm thick above and 30 nm below. Rough material values are an out-of-plane permittivity of 3.3 and $v=1.0\times10^6$ m/s. Then

$$C_t=146.1,\qquad C_b=97.4\ \ \text{nF/cm}^2 ,$$

and the series value is 58.4 nF/cm². We hold $V_b=0$.

At neutrality (10) gives $C_q=843.7$ nF/cm², so

$$C_P=\frac{146.1\times97.4}{146.1+97.4+843.7}=13.1\ \text{nF/cm}^2 .$$

At $V_t=1.5$ V the solution of (9) is $\mu=118.3$ meV and $n=1.188\times10^{12}$ cm⁻². To confirm it, the left side of (9) is $243.5\times0.1183=28.8$ nC/cm² plus $en=190.3$ nC/cm². The sum, 219.1 nC/cm², equals $C_tV_t=146.1\times1.5$. Here $\mu/k_BT=118.3/25.85=4.58$, equation (10) gives $C_q=2798$ nF/cm², and

$$C_P=\frac{146.1\times97.4}{243.5+2798}=4.68\ \text{nF/cm}^2 .$$

On a gate area of 100 µm² the two results are 13.1 fF and 4.7 fF.

Between these points $C_P$ falls by 64 %, while $C_{\rm top}$ rises by 10 %, from 126.5 to 139.1 nF/cm². The share of the top gate's added charge that is balanced on the bottom gate falls from $97.4/941.1=10$ % to $97.4/2895=3.4$ %. At 1.5 V the logarithmic sensitivities to $C_q$ are $-0.92$ for $C_P$ and $0.046$ for $C_{\rm top}$. With the geometric capacitances known, a 1 % error in $C_P$ becomes about 1.1 % in $C_q$, but a 1 % error in $C_{\rm top}$ becomes about 22 % to linear order, and $+27$ % or $-18$ % when (7) is inverted exactly. The price is a small absolute signal, sensitive to stray coupling.

These values were tested against a numerical solution of Poisson's equation in the stack, with the carrier charge obtained by integrating over energy and the bottom-gate charge differentiated numerically. At five top-gate voltages from 0 to 1.5 V the result agrees with (6) to within one part in $10^4$. Doping from the other side, with $V_t=0$ and $V_b=2.25$ V, keeps $C_tV_t+C_bV_b$ unchanged and again gives 4.68 nF/cm².

The same calculation confirms the limits. A layer at the middle of a 1 eV gap and a floating layer both give 58.4 nF/cm². A model layer with $C_q=-2435$ nF/cm², ten times $C_g$ in size, gives $C_P=-6.49$ nF/cm². This layer is stable only against uniform changes: if $\mu$ depended on the local density alone, then with an in-plane hBN permittivity of 7 it would be unstable to density waves shorter than about 22 nm in this stack.

## A layer of finite thickness

Real electrons occupy a width. Suppose their charge has a fixed profile across the layer that merely scales with $n$. Measure position by $s=\int dz/\varepsilon$ from the bottom gate, with $S$ the value at the top gate. Angle brackets denote averages over the profile, and $\bar s=\langle s\rangle$. Define the geometric capacitances to the mean position: $1/C_b=\bar s$ and $1/C_t=S-\bar s$.

A unit sheet charge at $s'$ between grounded gates produces at $s$ the potential

$$G(s,s')=\min(s,s')-\frac{ss'}{S}.$$

It vanishes at both gates, and its slope in $s$ drops by one at $s'$, as Gauss's law requires. The same sheet induces the charge $-(S-s')/S$ on the bottom gate. This is linear in $s'$, so the gate charges depend only on the mean position. Equations (1) and (2) therefore still hold if $\phi$ is the potential of an equivalent thin sheet at $\bar s$.

The electrons' energy, however, follows the potential averaged over their profile. Since $\min(s,s')=(s+s'-|s-s'|)/2$,

$$\langle G\rangle=\bar s-\frac{\bar s^2}{S}-\delta=\frac{1}{C_g}-\delta,\qquad \delta=\tfrac12\langle|s-s'|\rangle .$$

The layer charge $-en$ then makes the averaged potential $\phi+en\delta$, and grounding reads $\mu=e(\phi+en\delta)$. Differentiating and dividing by $e^2dn$,

$$\frac{d\phi}{e\,dn}=\frac1{C_q}-\delta .$$

Equation (6) survives with $1/C_q$ replaced by $1/C_q-\delta$. If $\delta>1/C_q$, $C_P$ is negative although $C_q$ is positive, so a reversed sign alone does not prove negative compressibility. A wide quantum well at low density can show this, but there the profile is not fixed: it deforms with field and density, which pushes $C_P$ back up. In a self-consistent Hartree calculation for a 35 nm GaAs well with gates 150 nm from its centre, $C_P$ is $-0.17$ nF/cm² at $0.5\times10^{11}$ cm⁻² (fixed profile: $-0.79$) and $+0.58$ nF/cm² at $1.5\times10^{11}$ cm⁻² (fixed profile: $-0.95$). For uniform charge in a slab of width $w$ and permittivity $\varepsilon$, the mean distance between two points is $w/3$, so $\delta=w/(6\varepsilon)$.

For a crude estimate, insert a vacuum slab 0.34 nm wide between the two hBN films and spread the charge uniformly in it. At $V_t=1.5$ V the penetration capacitance becomes 3.8 nF/cm², 20 % below the thin-sheet value. The spread of the charge alone lowers it by 17 %. The slab ignores graphene's own polarization, so this is a measure of the uncertainty, not a correction to apply. It also shows that (8), used with thin-sheet capacitances, returns a value containing the layer's electrostatic thickness as well as its density of states.

## Comparison with real devices

The parameters are rough typical ones for graphene encapsulated in hBN. The assumption most exposed to device layout is that the layer covers the whole gate overlap. If 1 % is uncovered, the gates couple there with the series value, and the measured average at 1.5 V rises by

$$0.01\left(\frac{58.44}{4.68}-1\right)=11.5\ \% ,$$

provided the openings are wide compared with the dielectric thickness. Narrow openings are partly screened by the layer's edges: for the same uncovered area and an in-plane hBN permittivity of 7, slots 100 nm wide give about 9 % and slots 20 nm wide about 4 %. With the thickness estimate, and for exactly known permittivity and velocity, this limits the thin-sheet prediction to about 10–20 % for the example. The rough inputs add as much again: a permittivity of 3.0 or 3.76 in place of 3.3 changes $C_P$ at 1.5 V by $-13$ % or $+21$ %, and $v=1.2\times10^6$ m/s raises it by 18 % at 1.5 V and by 31 % at neutrality, where $C_q\propto1/v^2$. The further digits serve only to compare calculations.

Interactions also matter. To first order, without screening, exchange with the filled band raises the velocity by $(\alpha v/4)\ln(k_c/k)$, where $\alpha=e^2/(4\pi\bar\varepsilon\hbar v)$ and $k_c$ is a cutoff. Exchange with a filled valence state at $\mathbf q$ lowers the energy of a conduction state at $\mathbf k$ by their Coulomb interaction times the squared overlap $(1-\cos\theta)/2$ of their two-component amplitudes. The part without $\cos\theta$ is the same for both bands and gives no logarithm. The rest, summed over the filled band, is

$$\frac12\int\frac{d^2q}{(2\pi)^2}\,\frac{e^2\cos\theta}{2\bar\varepsilon|\mathbf k-\mathbf q|},$$

where $\theta$ is the angle between $\mathbf k$ and $\mathbf q$. For $q\gg k$, $1/|\mathbf k-\mathbf q|\approx(1/q)(1+(k/q)\cos\theta)$. The angular integral is then $\pi k/q^2$, and the energy is $(e^2k/16\pi\bar\varepsilon)\int dq/q$.

With an in-plane permittivity of 7, the geometric mean of the two permittivities sets $\bar\varepsilon$, and $\alpha=0.455$. A tenfold lower density reduces the Fermi wavevector by $\sqrt{10}$ and raises the velocity by $(\alpha/8)\ln10=13$ %. At fixed density $C_q$ falls nearly as $1/v$ when $|\mu|\gg k_BT$, so a velocity higher by that amount, at the density of the 1.5 V point, would raise $C_P$ by roughly 10 %. This gives the size of the effect only. Static screening by the sheet's own electrons divides the interaction at large wavevector by $1+\pi\alpha/2$ and reduces the 13 % to about 8 %. Exchange among the added carriers themselves, left out above, acts in the opposite direction: at zero temperature it lowers $\mu$ and $d\mu/dn$ by about $0.45\,\alpha$, that is 20 % without screening and about 4 % with static screening. The argument also assumes a degenerate gas, and at 300 K the tenfold lower density has $\mu$ of only about $0.8\,k_BT$.

At neutrality $C_q$ has its minimum, so $C_P$ has its maximum and any local variation of $\mu$ lowers the average. For variations of 15 meV rms, wide compared with the dielectric thickness, the reduction is 4 %.

The field in the top hBN at 1.5 V is 0.69 MV/cm, against a rough breakdown field of 10 MV/cm. Direct tunnelling through an ideal 20 nm film is negligible: a semiclassical estimate with a 2.5 eV barrier and half the free-electron mass gives a transmission near $10^{-84}$, and a 1.5 eV barrier gives $10^{-55}$. At 300 K thermally excited carriers pass far more easily, with combined factors near $10^{-41}$ and $10^{-24}$, which is still negligible. Leakage through defects is not included.

Finally, the layer must have time to charge. With the gates held fixed, its charge responds to its electrochemical potential through $C_g$ and $C_q$ in series, here 224 nF/cm². A strip of length $L$ and sheet resistance $R$, grounded at both ends, then relaxes at the slowest rate $\pi^2/(RC_{\rm ch}L^2)$, where $C_{\rm ch}$ is that series value. For $L=10$ µm and $R=525$ Ω, which corresponds to a mobility of 10 000 cm²/Vs, this rate corresponds to a frequency of 13 GHz, without contact resistance. The signal is affected well below that frequency, because the floating value is 12 times $C_P$: the magnitude of $C_P$ is already 10 % high at 0.6 GHz and about 40 % high at 1.3 GHz. A strip grounded at one end only is four times slower. At neutrality the thermal carriers with the same mobility give $R\approx3.9$ kΩ and about 2 GHz. As the measuring frequency approaches the relaxation frequency set by sheet and contact resistance, $C_P$ moves toward the floating value and imitates a gap that may not exist.

## Numbers as computed

```
Rough inputs: graphene in hBN
temperature 300 K, kT 25.85 meV, velocity 1.00e+06 m/s
hBN top 20 nm, bottom 30 nm, permittivity out of plane 3.3, in plane 7.0
C_t 146.09 nF/cm2, C_b 97.40 nF/cm2
series value C_t C_b/(C_t+C_b) 58.44 nF/cm2
V_b = 0; capacitances in nF/cm2
V_t(V) mu(meV) n(1e12/cm2)  C_q     C_P grid C_P formula C_top
  0.0     0.00    0.0000      843.7   13.0874   13.0874   126.463
  0.1    13.28    0.0710      883.4   12.6265   12.6265   127.154
  0.5    56.07    0.3707     1451.8    8.3931    8.3931   133.505
  1.0    91.62    0.7726     2191.6    5.8433    5.8433   137.329
  1.5   118.31    1.1880     2797.9    4.6785    4.6785   139.076
neutrality to 1.5 V: C_P changes -64.3 %, C_top changes 9.97 %
C_q recovered from grid C_P at 1.5 V 2797.9 nF/cm2
C_P on 100 um2: neutrality 13.09 fF, 1.5 V 4.68 fF
same doping from bottom gate alone: V_b 2.25 V, C_P 4.6785 nF/cm2
midgap layer, 1 eV gap: C_P 58.44 nF/cm2; floating layer: 58.44 nF/cm2
layer with C_q -2435 nF/cm2: C_P -6.493 nF/cm2
Neglected effects
vacuum slab 0.34 nm, 1.5 V: C_P 3.755 nF/cm2, total change -19.7 %
  part from spread of the charge -16.6 %
exchange coupling 0.455; velocity rise per tenfold lower density 13.1 %
  C_P change at 1.5 V for a velocity higher by that 11.9 %
puddles 15 meV rms: C_P change at neutrality -4.0 %
1 % of overlap uncovered: C_P change at 1.5 V 11.5 %
top hBN field 0.691 MV/cm, rough breakdown 10 MV/cm
tunnelling: barrier 2.5 eV, mass 0.5 m0, log10(transmission) -84
mobility 10000 cm2/Vs, sheet resistance 525 ohm, strip 10 um
  charging frequency limit 13.3 GHz
```
